# Fixed-cell and zero-stress defect energies: the elastic dipole term derived twice

A pair of oversize solute atoms in a 256-atom fcc model cell costs 1.0504 eV relative to the perfect cell when the ions are relaxed at fixed cell vectors, and 1.0198 eV when the cell vectors are relaxed to zero stress as well. The gap is 30.6 meV. In a 500-atom cell it is 15.6 meV and in an 864-atom cell 9.0 meV, so it falls nearly as the inverse of the cell volume. The fixed cell also carries a residual stress, $\sigma_{xx}=-0.388$ GPa at 256 atoms. To leading order in $1/V$ that stress and the elastic constants of the host determine the gap:

$$P_{ij}=-V\sigma_{ij},\qquad E_{\rm fixed}-E_{\rm zero}=\frac{P_{ij}S_{ijkl}P_{kl}}{2V}+O(V^{-2}).$$

Here $V$ is the volume of the supercell cut from the stress-free perfect crystal, $C$ the elastic tensor of that crystal, $S$ its inverse on symmetric tensors, $\sigma$ the stress of the ion-relaxed defective cell (positive in tension) and $P$ the elastic dipole tensor. The defect is neutral. Repeated indices are summed, and $A\!:\!B=A_{ij}B_{ij}$.

## First derivation: expanding the relaxed energy in the cell strain

The cell vectors are deformed by $F=1+\varepsilon$ with $\varepsilon$ symmetric, and ion $m$ sits at $F(X_m+u_m)$, with $X_m$ the lattice site and $u_m$ periodic. The energy $\mathcal E(u,\varepsilon)$ may come from any method, provided it is smooth and invariant under rigid rotation. The relaxed energy is $E(\varepsilon)=\mathcal E(u(\varepsilon),\varepsilon)$ with $\partial\mathcal E/\partial u=0$, along one stable minimum followed continuously in $\varepsilon$.

The chain rule gives

$$\frac{dE}{d\varepsilon}=\frac{\partial\mathcal E}{\partial\varepsilon}+\frac{\partial\mathcal E}{\partial u}\frac{du}{d\varepsilon}=\frac{\partial\mathcal E}{\partial\varepsilon},$$

because the forces vanish. The stress at frozen internal coordinates is therefore the slope of the relaxed energy, provided the ions are relaxed first. With $A=\partial\mathcal E/\partial F$ the Cauchy stress is $AF^T/(V\det F)$, which at $F=1$ is $A/V$. Rotation invariance, $F\to(1+\omega)F$ with $\omega$ antisymmetric, requires $A\!:\!(\omega F)=\omega\!:\!(AF^T)=0$, so $AF^T$ is symmetric. At $F=1$ the derivative with respect to symmetric $\varepsilon$ thus contains the whole stress. The linear coupling of the defect to strain is defined as $-P\!:\!\varepsilon$, hence

$$P=-\frac{dE}{d\varepsilon}\Big|_0=-V\sigma .$$

A defect that leaves the fixed cell under pressure has ${\rm tr}\,\sigma<0$ and ${\rm tr}\,P>0$; this fixes the sign of the trace, not of each principal value.

A stationary point of $E$ in symmetric $\varepsilon$ is a state of zero Cauchy stress. Stationarity makes the symmetric part of $A$ vanish, so $A^T=-A$. Symmetry of $AF$ then gives $AF=FA^T=-FA$. In the eigenbasis of $F$, with positive eigenvalues $\lambda_a$, this reads $A_{ab}(\lambda_a+\lambda_b)=0$, so $A=0$.

For the curvature, differentiate the equilibrium condition: $H_{uu}\,du/d\varepsilon+H_{u\varepsilon}=0$, where $H$ denotes second derivatives of $\mathcal E$ and rigid translations are removed. Differentiating $dE/d\varepsilon=\partial\mathcal E/\partial\varepsilon$ once more and inserting $du/d\varepsilon$,

$$K\equiv\frac{d^2E}{d\varepsilon^2}\Big|_0=H_{\varepsilon\varepsilon}-H_{\varepsilon u}H_{uu}^{-1}H_{u\varepsilon}\equiv VC+\Delta .$$

For the perfect cell $K=VC$: the Lagrangian strain is $\varepsilon+\varepsilon^2/2$, and with no linear term in the energy its quadratic part first enters at third order. The excess $\Delta$ should stay finite as $V$ grows, by a scaling argument. The bonds at the defect contribute a finite amount. Far away the local stiffness changes in proportion to the defect strain field, which falls as $r^{-3}$. The term linear in that field integrates to zero, because a periodic displacement has zero mean gradient, and the quadratic terms fall as $r^{-6}$ and converge. The program tests this by requiring $\Delta$ at 500 and 864 atoms to agree within 10% in norm.

With $C^{(3)}$ the third derivative of the host energy density with respect to $\varepsilon$,

$$E(\varepsilon)=E(0)-P\!:\!\varepsilon+\tfrac12\varepsilon(VC+\Delta)\varepsilon+\tfrac V6C^{(3)}\varepsilon\varepsilon\varepsilon+O(\varepsilon^3,V\varepsilon^4),$$

where $O(\varepsilon^3)$ is the cubic term of the defect, taken to be of order $V^0$ like $\Delta$. Let $\varepsilon_0=SP/V$, so that $VC\varepsilon_0=P$, and write the minimum as $\varepsilon^*=\varepsilon_0+\delta$. The gradient at $\varepsilon_0$ is

$$G=-P+VC\varepsilon_0+\Delta\varepsilon_0+\tfrac V2C^{(3)}\varepsilon_0\varepsilon_0+O(V^{-2})=O(V^{-1}),$$

since the first two terms cancel. The curvature is $O(V)$, so $\delta\simeq-SG/V=O(V^{-2})$. Moving from $\varepsilon_0$ to $\varepsilon^*$ changes the energy by $G\!:\!\delta+\frac V2\delta C\delta=O(V^{-3})$, and it is enough to evaluate $E(\varepsilon_0)$. There $\frac V2\varepsilon_0C\varepsilon_0=\frac12P\!:\!\varepsilon_0$, so the linear and leading quadratic terms add to $-\frac12P\!:\!\varepsilon_0=-PSP/(2V)$. With $E_{\rm fixed}=E(0)$ and $E_{\rm zero}=E(\varepsilon^*)$,

$$E_{\rm fixed}-E_{\rm zero}=\frac{PSP}{2V}-\tfrac12\varepsilon_0\Delta\varepsilon_0-\tfrac V6C^{(3)}\varepsilon_0\varepsilon_0\varepsilon_0+O(V^{-3}).$$

Both corrections are $O(V^{-2})$, a relative error of order $1/V$ on the leading term. The leading term is non-negative because $S$ is positive definite in a stable crystal. It is the gain $P\!:\!\varepsilon_0$ from the coupling less the cost $\frac12P\!:\!\varepsilon_0$ of straining the host.

If the reference cell is off the equilibrium lattice by a strain $\eta$, differentiating the expansion gives

$$-\frac{dE}{d\varepsilon}\Big|_\eta=P-VC\eta-\Delta\eta-\tfrac V2C^{(3)}\eta\eta+\dots$$

The error $VC\eta$ grows with the cell. The perfect cell at the same $\eta$ gives $-VC\eta-\frac V2C^{(3)}\eta\eta+\dots$, and subtracting it leaves $P-\Delta\eta+O(\eta^2)$, with no term proportional to $V$. These are derivatives with respect to $\varepsilon$, taken at $\varepsilon=\eta$. For an equal stretch $s$ along each axis, $-V\sigma$ evaluated with the stress and volume of the stretched cell is larger by the factor $1+s$, and must be divided by it before the comparison.

The derivation fails where its inputs fail. If the computed stress is not the strain derivative of the computed energy, as with an uncorrected basis-set (Pulay) contribution, the first step is lost. If the defect changes configuration between $0$ and $\varepsilon^*$, no single Taylor series joins the two states. For a defect of charge $q$, a strain-dependent shift $\phi_0(\varepsilon)$ of the zero of the electrostatic potential adds $q\phi_0$ to $E$ and $-q\,d\phi_0/d\varepsilon$ to $P$, so the residual stress fixes $P$ only after that convention is fixed.

## Second derivation: a force dipole in a periodic linear medium

This route begins from forces. The defect is replaced by forces $f^{(a)}$ acting on a perfect linear elastic medium at points $X^{(a)}$ near the origin. Their potential energy in a slowly varying displacement field $U$ is

$$-\sum_af^{(a)}_iU_i(X^{(a)})=-U_i(0)\sum_af^{(a)}_i-\partial_jU_i(0)\sum_af^{(a)}_iX^{(a)}_j-\dots$$

The defect exerts no net force, so the first sum vanishes. The second defines $P_{ij}=\sum_af^{(a)}_iX^{(a)}_j$, symmetric because there is no net torque. Higher moments are dropped. Spreading the source over a normalized, even, localized function $g(r)$, the coupling is $-P_{ij}\int g\,\partial_jU_i$, and integration by parts identifies the force density $f_i=-P_{ij}\partial_jg$. The tensor $P$ is held fixed whatever the strain.

Equilibrium reads $\partial_j(C_{ijkl}\partial_lU_k)+f_i=0$, or

$$\partial_j\Sigma_{ij}=0,\qquad\Sigma_{ij}=C_{ijkl}\partial_lU_k-P_{ij}\,g .$$

On the cell faces $g$ is negligible and $\Sigma$ is the ordinary stress. Since $\partial_k(\Sigma_{ik}x_j)=\Sigma_{ij}$ for a divergence-free $\Sigma$, Gauss's theorem gives

$$V\bar\Sigma_{ij}\equiv\int_V\Sigma_{ij}=\oint\Sigma_{ik}n_k\,x_j\,dS ,$$

so $V$ times the mean of $\Sigma$ is the first moment of the tractions that the surroundings apply to the cell. Write $U_i=\varepsilon_{ij}x_j+\tilde u_i$ with $\tilde u$ periodic. The integral of $\partial_l\tilde u_k$ over the cell vanishes by periodicity and $\int g=1$, so

$$\bar\Sigma=C\varepsilon-P/V .$$

At $\varepsilon=0$ this is $P=-V\bar\Sigma$, now a result. Zero mean stress requires $\varepsilon^*=SP/V$.

The energy follows from the work done on the faces during slow release. A uniform strain has a divergence-free stress, so the equation for $\tilde u$ does not contain $\varepsilon$ and $\tilde u$ stays as it is. The faces move by $d\varepsilon_{ij}x_j$, and the work is $d\varepsilon_{ij}\oint\Sigma_{ik}n_kx_j\,dS=V\bar\Sigma\!:\!d\varepsilon$. Along $\varepsilon=s\varepsilon^*$ the mean stress is $(s-1)P/V$, and

$$E_{\rm zero}-E_{\rm fixed}=\int_0^1(s-1)\,P\!:\!\varepsilon^*\,ds=-\tfrac12P\!:\!\varepsilon^*=-\frac{PSP}{2V}.$$

The factor $\frac12$ arises because the stress falls linearly to zero during the release. Within the linear medium with fixed $P$ the result has no corrections.

### The forces on a lattice

It remains to show that this $P$, a moment of forces, is the $P$ of the first derivation. The proof is given for central pair bonds on a Bravais lattice. Bond $b$ runs from site $i$ to site $j$, with perfect vector $R_b$ and actual vector $x_b=R_b+\delta x_b$, $\delta x_b=u_j-u_i$. The energy is $\sum_b\varphi_b(|Fx_b|)$. At $F=1$ let $g_b=\varphi_b'\,x_b/|x_b|$, so that $P=-\sum_bg_b\otimes x_b$. For any bond quantity $v_b$ let $[v]_m$ be the sum of $v_b$ over bonds ending at $m$ minus the sum over bonds starting at $m$. Regrouping by bonds gives, for any site vectors $y_m$,

$$\sum_m[v]_m\otimes y_m=\sum_bv_b\otimes(y_j-y_i).$$

Equilibrium is $\partial\mathcal E/\partial u_m=[g]_m=0$. Taking $v=g$, $y=u$ yields $\sum_bg_b\otimes\delta x_b=0$, so $P=-\sum_bg_b\otimes R_b$.

Let $t_b=g^0_b+K^0_b\delta x_b$ be the bond force of the perfect crystal linearized in $\delta x_b$. Bonds with the same $R_b$ form a class sharing $g^0$ and $K^0$, and each site starts one and ends one bond of each class. Therefore $[g^0]_m=0$, and $\delta x_b$ summed over a class vanishes, each $u_m$ entering once with each sign. Also $\sum_bg^0_b\otimes R_b=0$ because the host is stress-free. Together these give $\sum_bt_b\otimes R_b=0$, hence $P=-\sum_b(g_b-t_b)\otimes R_b$.

The Kanzaki forces are those that hold the harmonic perfect crystal, with force constants $\Phi$, at the displacements $u$: $f_m=(\Phi u)_m=[K^0\delta x]_m=[t]_m=-[g-t]_m$, the last step using $[g]_m=0$. Taking $y_m=X_m$ in a cell centred on the defect,

$$P^{K}\equiv\sum_mf_m\otimes X_m=-\sum_b(g_b-t_b)\otimes(X_j-X_i)=P-\sum_b(g_b-t_b)\otimes(X_j-X_i-R_b).$$

The factor $X_j-X_i-R_b$ vanishes except for bonds that wrap across the cell boundary or end on a boundary plane, where it is at most of the order of the cell edge $L$ (sites lying on a boundary plane are assigned the mean of their two positions). There $g_b-t_b$ is the anharmonic remainder, of order $\delta x^2\sim L^{-6}$, and there are of order $L^2$ such bonds. The last sum is therefore $O(L^{-3})=O(1/V)$, and the two definitions share one large-cell limit.

### Where the isolated defect lies

The force picture also gives $E_{\rm fixed}$, up to a core constant. Expand $\tilde u=\sum_{k\ne0}u_ke^{ik\cdot r}$ with $u_{-k}=u_k^*$, and set $N_{ik}=C_{ijkl}k_jk_l$, $q=Pk$ and $g_k=\int g\,e^{-ik\cdot r}$, real for even $g$. The elastic energy is $\frac V2\sum u_k^*Nu_k$ and the coupling is $-\sum ig_k\,q\cdot u_k$. The modes $k$ and $-k$ together contribute $Vu_k^*Nu_k-ig_kq\cdot u_k+ig_kq\cdot u_k^*$. Stationarity in $u_k^*$ gives $u_k=-ig_kN^{-1}q/V$. With $Y=g_k^2\,qN^{-1}q/V$ the three terms become $Y-Y-Y=-Y$, which is $-Y/2$ per mode:

$$E_{\rm fixed}=-\frac1{2V}\sum_{k\ne0}g_k^2\,(Pk)\cdot N(k)^{-1}(Pk).$$

Releasing the cell adds $-PSP/(2V)$ in the place of the missing $k=0$ term. The isolated defect has $V^{-1}\sum_k\to\int d^3k/(2\pi)^3$.

For an isotropic medium with Lamé constants $\lambda,\mu$ and $P=p\,1$, $N=\mu k^2\,1+(\lambda+\mu)\,k\otimes k$, so $Nk=Mk^2k$ with $M=\lambda+2\mu$, and $qN^{-1}q=p^2/M$ in every direction. For a Gaussian with $g_k^2=e^{-k^2w^2}$ the integral $\int d^3k\,e^{-k^2w^2}=\pi^{3/2}/w^3$ gives $E_\infty=-p^2/(16\pi^{3/2}w^3M)$. By Poisson summation $V^{-1}\sum_kg_k^2$ over all $k$, including zero, equals the integral plus image terms proportional to $e^{-R^2/4w^2}$, with $R$ the supercell lattice vectors. Neglecting these and removing the $k=0$ term $1/V$ gives the first relation below. For the second, $C\!:\!1=3B\,1$ with $B=\lambda+\frac23\mu$, so $PSP=p^2\cdot3/(3B)=p^2/B$:

$$E_{\rm fixed}-E_\infty=\frac{p^2}{2VM},\qquad E_{\rm zero}-E_\infty=-\frac{p^2}{2V}\Big(\frac1B-\frac1M\Big).$$

Since $M-B=\frac43\mu>0$, the isolated energy lies between the two in this case, and neither equals it. For $\lambda=0.4$, $\mu=0.3$ eV/Å$^3$ ($M=1.0$, $B=0.6$), $p=10$ eV, $w=2$ Å and a $20\times24\times30$ Å box, $p^2/(2VM)=100/28800$ eV $=3.472$ meV and $-3.472\,(1/0.6-1)=-2.315$ meV, on $E_\infty=-140.30$ meV. The program sums the modes with $N$ inverted numerically and asserts both closed forms. In an anisotropic crystal, or for a $P$ that is not a multiple of the unit tensor, $qN^{-1}q$ in general depends on the direction of $k$, the step above does not go through, and no ordering is shown here.

## Cubic crystals

In Voigt form with engineering shears $e_4=2\varepsilon_{yz}$, $e_5=2\varepsilon_{xz}$, $e_6=2\varepsilon_{xy}$, the coupling is $P\!:\!\varepsilon=\sum_IP_Ie_I$ with $P_4=P_{yz}$ and so on, and $S$ is the inverse of the $6\times6$ matrix $C$. The normal block has $C_{11}$ on the diagonal and $C_{12}$ off it. Its eigenvalue is $C_{11}+2C_{12}=3B$ on $(1,1,1)/\sqrt3$, where $P$ has component ${\rm tr}P/\sqrt3$, and $C_{11}-C_{12}$ on vectors whose components sum to zero. The shear block is $C_{44}$ times the unit matrix. Dividing each squared component by its eigenvalue,

$$PSP=\frac{({\rm tr}P)^2}{9B}+\frac{\sum_i(P_{ii}-\frac13{\rm tr}P)^2}{C_{11}-C_{12}}+\frac{P_{yz}^2+P_{xz}^2+P_{xy}^2}{C_{44}} .$$

The volume change at zero stress is $V\,{\rm tr}\,\varepsilon_0={\rm tr}P/(3B)$ to leading order.

## The model cell in numbers

The model is an fcc crystal with Morse bonds $\varphi=D(e^{-2\alpha(r-r_0)}-2e^{-\alpha(r-r_0)})$ to first and second neighbours, $D=0.25$ eV, $\alpha=1.5$ Å$^{-1}$, $r_0=3.0$ Å. Two neighbouring sites along [110] hold solutes, with $r_0=3.2$ Å for host–solute and 3.8 Å for solute–solute bonds. The parameters are round values that represent no material, and the digits below serve to compare formulas within the model. The stress-free lattice has $a_0=4.1581$ Å and $C_{11}=0.5668$, $C_{12}=C_{44}=0.3577$, $B=0.4274$ eV/Å$^3$ (90.8, 57.3 and 68.5 GPa).

For 256 atoms $V=4601.3$ Å$^3$ and $P_{xx}=P_{yy}=11.1545$, $P_{zz}=9.5526$, $P_{xy}=2.2003$ eV, with $P_{yz}=P_{xz}=0$. The stress is $\sigma_{xx}=-11.1545/4601.3$ eV/Å$^3=-0.388$ GPa. With the ions left on lattice sites the same virial gives 19.25, 10.15 and 9.10 eV for $P_{xx}$, $P_{zz}$ and $P_{xy}$, so omitting the relaxation overstates $P_{xy}$ about fourfold.

With ${\rm tr}P=31.8615$ eV, $9B=3(0.5668+2\times0.3577)=3.8466$ and deviations $0.534,\,0.534,\,-1.068$ eV from ${\rm tr}P/3$,

$$PSP=\frac{1015.2}{3.8466}+\frac{1.711}{0.2091}+\frac{4.841}{0.3577}=263.9+8.2+13.5=285.6\ {\rm eV\,Å^3}.$$

Division by $2V=9202.6$ Å$^3$ gives $28.68+0.89+1.47=31.04$ meV. Direct minimization over ions and cell gives 30.59 meV, 1.4% below the formula. The $\Delta$ term is $-0.753$ meV and the host anharmonic term $+0.297$ meV, the latter evaluated as the full host energy at $\varepsilon_0$ beyond second order. Then $31.037-0.753+0.297=30.581$ meV leaves 0.0085 meV of the unrounded gap, 30.5899 meV. The $\Delta$ term is $0.753/31.04=2.4$% of the leading term. That fraction is $\varepsilon_0\Delta\varepsilon_0/(\varepsilon_0VC\varepsilon_0)$, to which several components contribute: $\Delta_{11}=49.5$ eV is 1.9% of $VC_{11}=2608$ eV and $\Delta_{12}=46.1$ eV is 2.8% of $VC_{12}=1646$ eV. The predicted shear is $e_6=2.2003/(0.3577\times4601.3)=0.001337$ against 0.001322 relaxed, and the volume change $31.8615/1.2822=24.85$ Å$^3$ against 24.64 Å$^3$ relaxed.

| $N$ | gap (meV) | $PSP/2V$ (meV) | ratio | rest (meV) |
|---|---|---|---|---|
| 108 | 73.04 | 75.65 | 0.9656 | 0.1220 |
| 256 | 30.59 | 31.04 | 0.9856 | 0.0085 |
| 500 | 15.63 | 15.75 | 0.9926 | 0.0011 |
| 864 | 9.04 | 9.08 | 0.9957 | 0.0002 |

One minus the ratio, multiplied by $N$, is 3.7 in all four cells, as a relative error of order $1/V$ requires. The rest, left after both corrections, falls from 0.001112 to 0.000214 meV between 500 and 864 atoms, a factor 5.2, and $(864/500)^3=5.2$.

The Kanzaki moment $P^K_{xx}$ lies below $P_{xx}$ by $11.303-10.662=0.64$ eV at 108 atoms and by $11.086-11.015=0.07$ eV at 864, a factor 9 for a factor 8 in volume. The program asserts the identity with the boundary term to $10^{-6}$ eV in each cell, and checks $P$ and $K$ at 108 atoms against finite differences with the ions re-relaxed.

$P$ itself drifts, $P_{xx}$ going from 11.30 to 11.09 eV across the series, with steps of $11.1545-11.1062=0.0483$ eV and $11.1062-11.0859=0.0203$ eV between 256, 500 and 864 atoms. Their ratio is 2.4, against $(1/256-1/500)/(1/500-1/864)=2.3$ for a $1/V$ law, 1.5 for $1/L$ and 4.2 for $1/V^2$. The program's own assertion allows a factor 2 and does not separate these laws. The origin of the drift is not examined here.

A reference cell stretched by $10^{-3}$ along each axis at 108 atoms gives a raw $P_{xx}$ of 8.697 eV, 23% below the value 11.303 eV, mostly from $VC\eta=1941.2\times1.2822\times10^{-3}=2.49$ eV. Subtracting the perfect cell gives 11.1691 eV, against 11.1685 eV for $P-\Delta\eta$.

A two-point extrapolation in $1/N$ from 500 and 864 atoms gives 1.0328 eV from either series. The agreement follows from the $1/V$ law of the gap and does not measure the error of the extrapolation. Relative to that estimate the 256-atom fixed cell is about 18 meV high and the zero-stress cell about 13 meV low, so relaxing the cell does not remove the size error in this model.

## What each derivation assumes

The energy expansion assumes a smooth, rotation-invariant energy, a single stable ionic minimum, a stress-free reference, and a $\Delta$ and a cubic term of the defect that stay finite as $V$ grows. Elastic far fields enter only in the scaling argument for a finite $\Delta$. Given these assumptions, the expansion needs no particular force law, no linearity and no continuum, so it applies to an electronic-structure cell that meets them. In it $P=-V\sigma$ is a definition, which holds at any cell size and yields a $P$ that depends on $V$. It supplies the two $O(V^{-2})$ corrections. It compares two boundary conditions on one cell and says nothing about $E_\infty$.

The force derivation assumes a linear homogeneous medium, a source small compared with the cell and truncated at its first moment, and a $P$ that does not respond to strain. These amount to dropping $\Delta$, $C^{(3)}$ and every higher term of the energy expansion, after which the first result reduces to the second, and they leave the second route unable to estimate its own error. In return $P=-V\bar\Sigma$ is derived from a definition that does not refer to the cell, the same $P$ is, in the large-cell limit, the source of the long-wavelength part of the displacement field, and the mode sum connects the periodic cell to the isolated defect. The identification of the two tensors was proved for pair bonds on a Bravais lattice, up to a boundary term of order $1/V$.

Both routes need $S$ from the same energy function as $\sigma$. The leading term scales inversely with the elastic constants, so a uniform relative error in $C$ passes, to first order, into an equal and opposite relative error in the correction. With that condition met, and for a neutral defect that keeps one ionic configuration in a cell cut from a stress-free reference lattice (otherwise the term $VC\eta$, which grows with the cell, enters $P$), a fixed-cell relaxation and its stress give the zero-stress energy to leading order in $1/V$ without a cell optimization, in the 256-atom model to $31.04-30.59=0.45$ meV.

## Numbers as computed

```
Morse D = 0.25 eV, alpha = 1.5 1/A, r0 hh hs ss = 3.0 3.2 3.8 A
a0 = 4.1581 A, atomic volume = 17.9737 A^3
C11 C12 C44 B = 0.5668 0.3577 0.3577 0.4274 eV/A^3
C11 C12 C44 B = 90.81 57.31 57.31 68.48 GPa
N=108 V = 1941.2 A^3; Pxx Pzz Pxy = 11.3030 9.5657 2.3167 eV
N=108 Kanzaki Pxx Pzz Pxy = 10.6622 9.2247 2.0284 eV
N=108 E-Eperfect fixed, zero stress = 1.074910 1.001866 eV
N=108 gap, PSP/2V = 73.0439 75.6492 meV, ratio 0.9656
N=108 Delta term, cubic term, rest = -4.47988 1.75253 0.122040 meV
N=108 prestrain 1e-03: raw Pxx 8.6968, subtracted 11.1691, P-Delta.eta 11.1685 eV
N=256 V = 4601.3 A^3; Pxx Pzz Pxy = 11.1545 9.5526 2.2003 eV
N=256 Kanzaki Pxx Pzz Pxy = 10.8997 9.3915 2.0952 eV
N=256 E-Eperfect fixed, zero stress = 1.050433 1.019843 eV
N=256 gap, PSP/2V = 30.5899 31.0372 meV, ratio 0.9856
N=256 Delta term, cubic term, rest = -0.75286 0.29708 0.008470 meV
N=500 V = 8986.9 A^3; Pxx Pzz Pxy = 11.1062 9.5376 2.1715 eV
N=500 Kanzaki Pxx Pzz Pxy = 10.9810 9.4517 2.1210 eV
N=500 E-Eperfect fixed, zero stress = 1.041843 1.026209 eV
N=500 gap, PSP/2V = 15.6340 15.7500 meV, ratio 0.9926
N=500 Delta term, cubic term, rest = -0.19396 0.07680 0.001112 meV
N=864 V = 15529.3 A^3; Pxx Pzz Pxy = 11.0859 9.5284 2.1618 eV
N=864 Kanzaki Pxx Pzz Pxy = 11.0150 9.4777 2.1332 eV
N=864 E-Eperfect fixed, zero stress = 1.038043 1.029001 eV
N=864 gap, PSP/2V = 9.0421 9.0808 meV, ratio 0.9957
N=864 Delta term, cubic term, rest = -0.06451 0.02559 0.000214 meV
1/N extrapolation fixed, zero stress = 1.03282 1.03284 eV
--- detail N=256 ---
residual stress xx zz xy = -0.3884 -0.3326 -0.0766 GPa
unrelaxed-ion Pxx Pzz Pxy = 19.2475 10.1494 9.0981 eV
trP = 31.8615 eV; PSP = 285.621 eV A^3
hydrostatic, tetragonal, shear parts of PSP/2V = 28.6774 0.8890 1.4707 meV
strain e1 e3 e6 formula = 0.002355 0.000690 0.001337
strain e1 e3 e6 relaxed = 0.002338 0.000671 0.001322
volume change relaxed 24.639, trP/3B 24.849 A^3
Delta 11 12 13 33 16 66 = 49.52 46.09 37.25 41.99 10.53 26.43 eV
--- isotropic: lambda 0.4 mu 0.3 M 1.0 B 0.6 eV/A^3 ---
p = 10 eV, w = 2 A, box 20 24 30 A, V = 14400 A^3
E_inf = -140.3024 meV
E_fixed-E_inf = 3.4722, E_zero-E_inf = -2.3148 meV
```
